# How Relativity Widens the Gap of Hafnia Relative to Zirconia: a program that tests the result

```python
"""
Result under test: relativistic contraction of the core raises the Hf 5d level
more than the Zr 4d level, and in a fluorite oxide with otherwise equal
parameters this widens the gap of the hafnium compound.

Atoms: spherical LDA, atomic units, radial functions R(r) in Gaussians.
  'nr' : Schroedinger operator      'sf' : spin-free Dirac operator
  integer mode kappa : full Dirac operator (kappa=2: d3/2, kappa=-3: d5/2)
Direct effect:   relativistic kinetic operator in a fixed potential.
Indirect effect: change of the self-consistent potential made by the core.
Crystal: tight binding, five cation d and six oxygen p orbitals, energies in eV.
"""
import itertools
import numpy as np
from scipy.linalg import eigh
from scipy.interpolate import CubicSpline
from scipy.special import erfc
from scipy.constants import physical_constants, fine_structure
from pyscf import gto, dft

c = 1 / fine_structure
HA = physical_constants['Hartree energy in eV'][0]
PM = physical_constants['Bohr radius'][0] * 1e12

# ---------- radial grid and basis ----------
dx = 0.02
x = np.arange(np.log(1e-9), np.log(60.0), dx)
r = np.exp(x)
w = r**3 * dx                                  # weight for r^2 dr
basis = {}
for l, count in enumerate((31, 28, 24, 20)):
    a = 0.01 * 2.0**np.arange(count)[:, None]
    B = r**l * np.exp(-a * r**2)
    B /= np.sqrt((B**2 * w).sum(axis=1))[:, None]
    D = (l / r - 2 * a * r) * B                # radial derivative
    Q = B / r
    S = (B * w) @ B.T
    T = 0.5 * ((D * w) @ D.T + l * (l + 1) * (Q * w) @ Q.T)
    basis[l] = (B, D, Q, S, T)


def levels(l, V, mode, keep=8):
    """Energies, large radial functions and densities of the lowest states."""
    B, D, Q, S, T = basis[l]
    n = len(B)
    Vm = (B * (w * V)) @ B.T
    if mode == 'nr':
        e, C = eigh(T + Vm, S)
        R = C[:, :keep].T @ B
        return e[:keep], R, R**2
    if mode == 'sf':
        W = (D * (w * V)) @ D.T + l * (l + 1) * (Q * (w * V)) @ Q.T
    else:
        G = D + (1 + mode) * Q
        W = (G * (w * V)) @ G.T
    zero = np.zeros((n, n))
    H = np.block([[Vm, T], [T, W / (4 * c**2) - T]])
    M = np.block([[S, zero], [zero, T / (2 * c**2)]])
    e, C = eigh(H, M)
    e, C = e[n:n + keep], C[:, n:n + keep]     # electron states only
    R, Cs = C[:n].T @ B, C[n:].T
    small = (Cs @ D)**2 + l * (l + 1) * (Cs @ Q)**2
    return e, R, R**2 + small / (4 * c**2)


def hartree(n):
    inner = CubicSpline(x, n * r**3).antiderivative()(x)
    outer = CubicSpline(x, n * r**2).antiderivative()(x)
    return inner / r + outer[-1] - outer


def v_xc(n):
    rho = np.ascontiguousarray(n / (4 * np.pi))
    return np.ravel(dft.libxc.eval_xc('lda,vwn', rho)[1][0])


def atom(Z, shells, mode, V=None):
    """Self-consistent potential and subshell densities; fixed occupations."""
    q = Z - sum(sum(o) for o in shells.values())
    if V is None:
        V = -(q + 1 + (Z - q - 1) / (1 + r * Z**(1 / 3))**2) / r
    for _ in range(150):
        dens = {}
        for l, occ in shells.items():
            d = levels(l, V, mode)[2]
            for i, f in enumerate(occ):
                dens[l, i] = f * d[i]
        total = sum(dens.values())
        new = -Z / r + hartree(total) + v_xc(total)
        change = np.max(np.abs(r * (new - V)))
        if change < 2e-6:
            break
        V = V + 0.35 * (new - V)
    assert change < 1e-4, ('SCF', Z, mode, change)
    return new, dens


# ---------- test: Dirac levels in a Coulomb field, Z = 72 ----------
Zt = 72
worst = 0.0
for n, kappa in ((1, -1), (2, -2), (3, 2), (3, -3)):
    l = kappa if kappa > 0 else -kappa - 1
    g = np.sqrt(kappa**2 - (Zt / c)**2)
    exact = c**2 * (1 / np.sqrt(1 + (Zt / c / (n - abs(kappa) + g))**2) - 1)
    got = levels(l, -Zt / r, kappa)[0][n - l - 1]
    shift = exact + Zt**2 / (2 * n**2)
    worst = max(worst, abs((got - exact) / shift))
assert worst < 0.01, worst
print(f'Dirac test, worst error / relativistic shift: {worst:.1e}')

# ---------- test: radial SCF against three-dimensional Gaussian SCF ----------
V, _ = atom(22, {0: [2] * 3, 1: [6] * 2}, 'nr')
radial_3d = levels(2, V, 'nr')[0][0]
prims = [[l, [0.08 * 2.3**k, 1.0]]
         for l, m in enumerate((18, 13, 9)) for k in range(m)]
mol = gto.M(atom='Ti 0 0 0', charge=4, basis={'Ti': prims}, verbose=0)
mf = dft.RKS(mol)
mf.xc = 'lda,vwn'
mf.grids.level = 4
mf.kernel()
assert mf.converged
assert abs(mf.mo_energy[9] - radial_3d) < 1e-3, (mf.mo_energy[9], radial_3d)
print(f'Ti4+ 3d, radial program: {radial_3d * HA:.3f} eV')
print(f'Ti4+ 3d, 3D Gaussian program: {mf.mo_energy[9] * HA:.3f} eV')

# ---------- Hf and Zr in three charge states ----------
core = {'Zr': (40, {0: [2] * 4, 1: [6] * 3, 2: [10]}),
        'Hf': (72, {0: [2] * 5, 1: [6] * 4, 2: [10] * 2, 3: [14]})}
probe = {'Zr': 1, 'Hf': 2}                     # index of the valence d level
valence = {'4+': ([], []), '2+': ([], [2]), '0': ([2], [2])}
pot, den, eps, rad = {}, {}, {}, {}
for el, (Z, closed) in core.items():
    start = None
    for ch, (s_occ, d_occ) in valence.items():
        shells = dict(closed)
        shells[0] = closed[0] + s_occ
        shells[2] = closed[2] + d_occ
        for mode in ('nr', 'sf'):
            start, dens = atom(Z, shells, mode, start)
            key = el, ch, mode
            pot[key], den[key] = start, dens
            e, _, d = levels(2, start, mode)
            eps[key] = e[probe[el]] * HA
            rad[key] = (w * r * d[probe[el]]).sum() * PM

print('Valence d level (eV): nonrelativistic, relativistic')
for el in core:
    for ch in valence:
        print(f'  {el} {ch}: {eps[el, ch, "nr"]:.3f}, {eps[el, ch, "sf"]:.3f}')
print('Offset Hf 5d - Zr 4d (eV): nonrelativistic, relativistic')
for ch in valence:
    off = [eps['Hf', ch, m] - eps['Zr', ch, m] for m in ('nr', 'sf')]
    print(f'  charge {ch}: {off[0]:.3f}, {off[1]:.3f}')
    assert off[1] > 0 and off[1] > off[0]

# ---------- direct and indirect effects in the 4+ ions ----------
net = {}
print('4+ ions (eV): direct, indirect, net; then reverse order')
for el in core:
    i = probe[el]
    E = {(kin, p): levels(2, pot[el, '4+', p], kin)[0][i] * HA
         for kin in ('nr', 'sf') for p in ('nr', 'sf')}
    direct = E['sf', 'nr'] - E['nr', 'nr']
    indirect = E['sf', 'sf'] - E['sf', 'nr']
    direct2 = E['sf', 'sf'] - E['nr', 'sf']
    indirect2 = E['nr', 'sf'] - E['nr', 'nr']
    net[el] = E['sf', 'sf'] - E['nr', 'nr']
    assert max(direct, direct2) < 0 < min(indirect, indirect2)
    print(f'  {el}: {direct:.3f}, {indirect:.3f}, {net[el]:.3f};'
          f' {direct2:.3f}, {indirect2:.3f}')
assert net['Hf'] > 0 and net['Hf'] > net['Zr']

# ---------- which Hf4+ shells raise the 5d level ----------
nr, sf = ('Hf', '4+', 'nr'), ('Hf', '4+', 'sf')
e0, R0, _ = levels(2, pot[nr], 'nr')
e1, R1, _ = levels(2, pot[sf], 'nr')
trans = w * R0[2] * R1[2]
trans /= trans.sum()
part = {}
for l, name in enumerate('spdf'):
    change = sum(den[sf][k] - den[nr][k] for k in den[nr] if k[0] == l)
    part[name] = (trans * hartree(change)).sum() * HA
part['xc'] = (trans * (v_xc(sum(den[sf].values()))
                       - v_xc(sum(den[nr].values())))).sum() * HA
full = (e1[2] - e0[2]) * HA
assert abs(sum(part.values()) - full) < 2e-3, (part, full)
assert part['s'] + part['p'] > 0
print('Hf4+ shell contributions to the 5d rise (eV), nonrel. kinetic energy')
print('  ' + ', '.join(f'{k}: {v:.3f}' for k, v in part.items()))
print(f'  sum {sum(part.values()):.4f}, eigenvalue difference {full:.4f}')
print('Hf4+ mean radius (pm): nonrelativistic, relativistic')
for name, k, f in (('5s', (0, 4), 2), ('5p', (1, 3), 6), ('4f', (3, 0), 14)):
    a, b = [(w * r * den[m][k]).sum() / f * PM for m in (nr, sf)]
    print(f'  {name}: {a:.2f}, {b:.2f}')
    if name != '4f':
        assert b < a

e32 = levels(2, pot[sf], 2)[0][2] * HA
e52 = levels(2, pot[sf], -3)[0][2] * HA
assert abs(0.4 * e32 + 0.6 * e52 - eps[sf]) < 0.05
print(f'Hf4+ 5d spin-orbit splitting: {e52 - e32:.3f} eV')

# ---------- fluorite tight-binding model, lengths in lattice constants ----------
s2, s6 = np.sqrt(2), np.sqrt(6)
d_orb = np.zeros((5, 3, 3))                    # d orbitals as traceless tensors
for m, (i, j) in enumerate(((0, 1), (1, 2), (0, 2))):
    d_orb[m, i, j] = d_orb[m, j, i] = 1 / s2
d_orb[3] = np.diag([-1, -1, 2]) / s6
d_orb[4] = np.diag([1, -1, 0]) / s2
PD_SIGMA, PD_PI = -2.0, 0.9
PP_SIGMA, PP_PI = 0.6, -0.1
DD_SIGMA, DD_PI = -0.2, 0.1


def d_parts(n):
    along = d_orb @ n
    sigma = along @ n
    return np.sqrt(1.5) * sigma, s2 * (along - np.outer(sigma, n))


axis = np.eye(3)
tetra = np.array([[-1, -1, -1], [1, 1, -1], [1, -1, 1], [-1, 1, 1]])
fcc = [np.array(v) / 2 for v in itertools.product((-1, 0, 1), repeat=3)
       if np.dot(v, v) == 2]
g = np.arange(-1, 1, 0.25)
mesh = np.array(list(itertools.product(g, g, g)))


def hamiltonian(k, eps_d, pd=1.0, dd=1.0):
    H = np.zeros((len(k), 11, 11), complex)

    def add(rows, cols, v, block):
        H[:, rows, cols] += np.exp(2j * np.pi * k @ v)[:, None, None] * block

    d, o1, o2 = slice(0, 5), slice(5, 8), slice(8, 11)
    for o, sign in ((o1, 1), (o2, -1)):
        for t in tetra:
            n = sign * t / np.sqrt(3)
            sg, pi = d_parts(n)
            add(o, d, sign * t / 4,
                pd * (PD_SIGMA * np.outer(n, sg) + PD_PI * pi.T))
    for n in np.vstack([axis, -axis]):
        nn = np.outer(n, n)
        add(o1, o2, n / 2, PP_SIGMA * nn + PP_PI * (axis - nn))
    H[:, d, 5:] = H[:, 5:, d].conj().transpose(0, 2, 1)
    H[:, o2, o1] = H[:, o1, o2].conj().transpose(0, 2, 1)
    for v in fcc:
        sg, pi = d_parts(v * s2)
        add(d, d, v, dd * (DD_SIGMA * np.outer(sg, sg) + DD_PI * pi @ pi.T))
    H[:, range(5), range(5)] += eps_d
    return H


def crystal(eps_d, pd=1.0, dd=1.0):
    e, C = np.linalg.eigh(hamiltonian(mesh, eps_d, pd, dd))
    wd = (np.abs(C[:, :5])**2).sum(axis=1)
    top, low = np.argmax(e[:, 5]), np.argmin(e[:, 6])
    return (e[low, 6] - e[top, 5], wd[low, 6], wd[top, 5],
            2 * wd[:, :6].sum() / len(mesh), mesh[low], mesh[top])


gamma = hamiltonian(np.zeros((1, 3)), 8.0)[0]
assert np.abs(gamma[5:, 3:5]).max() < 1e-12    # e_g does not mix with O 2p
assert np.abs(gamma[5:, 0:3]).max() > 0.1      # t2g does
BASE, h = 8.0, 0.02
gap0, w_c, w_v, n_d, k_c, k_v = crystal(BASE)
up, down = crystal(BASE + h), crystal(BASE - h)
slope = (up[0] - down[0]) / (2 * h)
chi = -(up[3] - down[3]) / (2 * h)
assert abs(slope - (w_c - w_v)) < 2e-3, (slope, w_c, w_v)
assert slope > 0.7
print(f'Model: eps_d-eps_p {BASE} eV; pd {PD_SIGMA}, {PD_PI};'
      f' pp {PP_SIGMA}, {PP_PI}; dd {DD_SIGMA}, {DD_PI} eV')
print('Conduction, valence edge k (2pi/a):', np.abs(k_c), np.abs(k_v))
print(f'd weight at conduction, valence edge: {w_c:.3f}, {w_v:.3f}')
print(f'Gap slope dEg/d(eps_d): {slope:.3f}')
gaps = {}
print('Model gap (eV) with 2+ ion levels')
for el in core:
    for mode, word in (('nr', 'nonrelativistic'), ('sf', 'relativistic')):
        shift = eps[el, '2+', mode] - eps['Zr', '2+', 'sf']
        gaps[el, mode] = crystal(BASE + shift)[0]
        print(f'  {el} {word}: {gaps[el, mode]:.3f}')
gain = gaps['Hf', 'sf'] - gaps['Zr', 'sf']
gain_nr = gaps['Hf', 'nr'] - gaps['Zr', 'nr']
assert gain > 0 and gain > gain_nr
print(f'Gap Hf - Zr: nonrel. {gain_nr:.3f}, rel. {gain:.3f} eV')

# ---------- sizes of neglected effects ----------
metal = [np.array(v) / 2 for v in itertools.product((0, 1), repeat=3)
         if sum(v) % 2 == 0]
oxygen = [np.array(v) / 4 for v in itertools.product((1, 3), repeat=3)]
ions = [(p, 1.0) for p in metal] + [(p, -0.5) for p in oxygen]
cells = np.array(list(itertools.product(range(-4, 5), repeat=3)))
G = 2 * np.pi * cells[np.any(cells != 0, axis=1)]
G2 = (G**2).sum(axis=1)


def site_potential(p0, q0, eta):
    v = -2 * eta * q0 / np.sqrt(np.pi)
    for p, q in ions:
        dist = np.linalg.norm(cells + p - p0, axis=1)
        dist = dist[dist > 1e-9]
        v += q * (erfc(eta * dist) / dist).sum()
        v += 4 * np.pi * q * (np.cos(G @ (p - p0))
                              * np.exp(-G2 / (4 * eta**2)) / G2).sum()
    return v


split = [site_potential(oxygen[0], -0.5, t) - site_potential(metal[0], 1.0, t)
         for t in (2.0, 2.4)]
assert abs(split[0] - split[1]) < 1e-6
LATTICE = 510.0                                # pm, round value
madelung = split[0] * HA * PM / LATTICE        # eV per unit cation charge
u_d = (eps['Hf', '2+', 'sf'] - eps['Hf', '4+', 'sf']) / 2
ox = []
for p_occ in (4, 3):
    V, _ = atom(8, {0: [2, 2], 1: [p_occ]}, 'nr')
    ox.append(levels(1, V, 'nr')[0][0] * HA)
u_p = ox[0] - ox[1]
K = u_d + u_p / 2 - madelung
print(f'Lattice constant {LATTICE:.0f} pm; Madelung M {madelung:.2f} eV')
print(f'U_d {u_d:.2f}, U_p {u_p:.2f}, K {K:.2f} eV; chi {chi:.3f} per eV')
print(f'Charge feedback factor 1/(1+chi K): {1 / (1 + chi * K):.3f}')
ratio = rad['Hf', '2+', 'sf'] / rad['Zr', '2+', 'sf']
hf_eps = BASE + eps['Hf', '2+', 'sf'] - eps['Zr', '2+', 'sf']
wide = crystal(hf_eps, ratio**1.5, ratio**3)[0] - gaps['Hf', 'sf']
print(f'd radius in 2+ ions: Zr {rad["Zr", "2+", "sf"]:.1f},'
      f' Hf {rad["Hf", "2+", "sf"]:.1f} pm')
print(f'Gap change from larger 5d hopping, fixed eps_d (no charge feedback): {wide:.3f} eV')
print(f'Bare shift, 0.5 % smaller lattice, charge 2: '
      f'{0.005 * 2 * madelung:.3f} eV')
print('tests ok')
```

Printed output:

```
Dirac test, worst error / relativistic shift: 1.1e-03
Ti4+ 3d, radial program: -52.784 eV
Ti4+ 3d, 3D Gaussian program: -52.782 eV
Valence d level (eV): nonrelativistic, relativistic
  Zr 4+: -41.086, -40.577
  Zr 2+: -17.775, -17.511
  Zr 0: -4.100, -3.736
  Hf 4+: -40.027, -38.992
  Hf 2+: -17.564, -16.994
  Hf 0: -3.913, -2.864
Offset Hf 5d - Zr 4d (eV): nonrelativistic, relativistic
  charge 4+: 1.059, 1.586
  charge 2+: 0.211, 0.518
  charge 0: 0.187, 0.871
4+ ions (eV): direct, indirect, net; then reverse order
  Zr: -0.221, 0.729, 0.509; -0.211, 0.720
  Hf: -1.010, 2.045, 1.035; -0.898, 1.934
Hf4+ shell contributions to the 5d rise (eV), nonrel. kinetic energy
  s: 1.032, p: 1.491, d: 0.119, f: -0.895, xc: 0.187
  sum 1.9338, eigenvalue difference 1.9338
Hf4+ mean radius (pm): nonrelativistic, relativistic
  5s: 64.65, 59.49
  5p: 71.25, 68.93
  4f: 34.20, 35.44
Hf4+ 5d spin-orbit splitting: 0.835 eV
Model: eps_d-eps_p 8.0 eV; pd -2.0, 0.9; pp 0.6, -0.1; dd -0.2, 0.1 eV
Conduction, valence edge k (2pi/a): [1. 0. 1.] [0. 1. 1.]
d weight at conduction, valence edge: 1.000, 0.000
Gap slope dEg/d(eps_d): 1.000
Model gap (eV) with 2+ ion levels
  Zr nonrelativistic: 5.137
  Zr relativistic: 5.400
  Hf nonrelativistic: 5.347
  Hf relativistic: 5.918
Gap Hf - Zr: nonrel. 0.211, rel. 0.518 eV
Lattice constant 510 pm; Madelung M 16.43 eV
U_d 11.00, U_p 15.39, K 2.27 eV; chi 0.139 per eV
Charge feedback factor 1/(1+chi K): 0.760
d radius in 2+ ions: Zr 106.3, Hf 111.7 pm
Gap change from larger 5d hopping, fixed eps_d (no charge feedback): -0.160 eV
Bare shift, 0.5 % smaller lattice, charge 2: 0.164 eV
tests ok
```
